# Film Thickness from Photoelectron Line Ratios with Equal Attenuation Lengths

A flat film of uniform thickness $d$ covers a thick substrate. X-rays eject photoelectrons from both materials, and an analyser collects those leaving at an angle $\theta$ from the surface normal. One spectral line comes from the film alone and has intensity $I_o$ (overlayer). Another comes from the substrate alone and has intensity $I_s$. The measured quantity is the ratio

$$R=\frac{I_o}{I_s}.$$

The problem is to obtain $d$ from $R$, and to find which reference measurements are needed.

The model assumes that electrons travel in straight lines to the surface, without elastic deflection, refraction or diffraction. The interface is sharp, the X-ray flux is uniform over the depths that contribute, the acceptance angle is small, and the intensities are line areas with the background removed. Depth $z$ is measured inward from the outer surface. The algebra uses atomic units ($\hbar=m_e=e=1$); numbers are in eV and angstrom.

## (a) Why does a line decay exponentially along the path?

*An electron that loses energy leaves its spectral line. Represent this loss by an absorbing potential $-iW$, with $W>0$ constant, and find the attenuation length $L$ for kinetic energy $E\gg W$.*

**Solution.** Let $s$ be the distance along the path. With the kinetic energy $E$ measured inside the material, the stationary wave equation is

$$-\tfrac12\psi''-iW\psi=E\psi,\qquad\text{so}\qquad \psi''=-2(E+iW)\psi .$$

The particle flux is $j=\mathrm{Im}(\psi^*\psi')$. Its derivative is

$$\frac{dj}{ds}=\mathrm{Im}\left(|\psi'|^2+\psi^*\psi''\right)=-2W|\psi|^2,$$

because $|\psi'|^2$ is real and the imaginary part of $-2(E+iW)|\psi|^2$ is $-2W|\psi|^2$. The negative sign means loss. The electrons have not vanished from the solid; they have left the group that still has the energy of the line.

For an outgoing wave $\psi\propto e^{iks}$ write $k=k_r+i\kappa$. Then $j=k_r|\psi|^2$, and

$$\frac{dj}{ds}=-\frac{2W}{k_r}\,j .$$

To find $k_r$, separate $k^2=2(E+iW)$ into real and imaginary parts:

$$k_r^2-\kappa^2=2E,\qquad k_r\kappa=W .$$

Hence $\kappa=W/k_r$ and $k_r^2=2E+W^2/k_r^2$. The last term is smaller than $2E$ by a factor of about $W^2/(4E^2)$, so for $W\ll E$ we may set $k_r=\sqrt{2E}$, the classical speed. The flux then obeys

$$j(s)=j(0)e^{-s/L},\qquad L=\frac{\sqrt{2E}}{2W}.$$

To evaluate $L$ in ordinary units, divide $E$ and $W$ by the hartree $E_h$ and multiply the resulting length by the bohr $a_0$. This gives $L=a_0\sqrt{2EE_h}/(2W)$.

If two lines have nearly the same energy and $W$ hardly changes between them, their attenuation lengths are nearly equal. Parts (b) to (g) take them as equal in the film. The thickness derivation needs the exponential law and a value of $L$, but not this particular dependence of $L$ on energy. The $L$ found here is the inelastic mean free path, and it is the right length only for straight paths. In a real solid elastic deflection lengthens the paths, and the formula needs an effective attenuation length that is shorter. For a homogeneous medium with isotropic elastic scattering and emission angles up to 45 degrees, using the inelastic mean free path overestimates $d$ by about 10% when the transport mean free path is $6L$, and by about 25% when it is $2.5L$.

## (b) How strong is the overlayer line?

*Let $s_o$ be the detected emission strength of the film per unit depth, before attenuation. Find $I_o$ for thickness $d$ and for an infinitely thick sample of film material.*

**Solution.** The strength $s_o$ contains the X-ray flux, the density of emitting atoms, the probability of emission towards the analyser, the analysed area and the detection efficiency. None of these depends on depth in this model.

An electron starting at depth $z$ and moving at angle $\theta$ to the normal travels a distance $z/\cos\theta$. Its probability of leaving without loss is therefore $e^{-z/(L\cos\theta)}$. Define

$$\Lambda=L\cos\theta,\qquad a=\frac{d}{\Lambda}.$$

Here $\Lambda$ is the attenuation length projected onto the normal, and $a$ is the film thickness in units of it. Adding the contributions of all depths in the film gives

$$I_o=s_o\int_0^d e^{-z/\Lambda}\,dz
=s_o\left[-\Lambda e^{-z/\Lambda}\right]_0^d
=s_o\Lambda\left(1-e^{-a}\right).$$

As $d\to\infty$ the exponential vanishes, so

$$I_o^\infty=s_o\Lambda,\qquad I_o=I_o^\infty\left(1-e^{-a}\right).$$

The thick-sample signal is finite because deep atoms contribute almost nothing. It equals the signal of a layer of thickness $\Lambda$ without attenuation.

## (c) How strong is the substrate line?

*The substrate has emission strength $s_s$ per unit depth, and its own attenuation length $L_b$ for this line. Find $I_s$ with and without the film.*

**Solution.** An electron from depth $z>d$ crosses a substrate thickness $z-d$ and then the whole film. The exponents add:

$$I_s=s_s\int_d^\infty
\exp\left[-\frac{z-d}{L_b\cos\theta}-\frac{d}{L\cos\theta}\right]dz .$$

The second term does not depend on $z$ and can be taken outside. With $u=z-d$,

$$I_s=s_s e^{-a}\int_0^\infty e^{-u/(L_b\cos\theta)}\,du
=s_sL_b\cos\theta\,e^{-a}.$$

For the bare substrate $d=0$, and thus

$$I_s^\infty=s_sL_b\cos\theta,\qquad I_s=I_s^\infty e^{-a}.$$

The length $L_b$ need not equal $L$. The equality required here is between the two lines inside the film, since that is the material both must cross.

## (d) What is the thickness, and which reference ratio enters it?

*Combine the two signals and solve for $d$.*

**Solution.** Dividing the result of (b) by that of (c) gives

$$R=\frac{I_o^\infty}{I_s^\infty}\,\frac{1-e^{-a}}{e^{-a}}
=\frac{I_o^\infty}{I_s^\infty}\left(e^a-1\right).$$

The prefactor is the ratio of the two infinitely thick references. Call it

$$R_0=\frac{I_o^\infty}{I_s^\infty}=\frac{s_oL}{s_sL_b}.$$

The factor $\cos\theta$ has cancelled. Now $R/R_0=e^a-1$, so $e^a=1+R/R_0$. Taking the logarithm and using $a=d/(L\cos\theta)$,

$$\boxed{d=L\cos\theta\,\ln\left(1+\frac{R}{R_0}\right)}$$

The solution is unique, because $e^a-1$ increases steadily with $d$.

The references must be recorded with the same flux, analysed area and analyser settings, or be normalised to them. An angular factor common to both lines, such as a changing analysed area, cancels in each ratio. The emission probabilities of the two lines can depend differently on the angle between the X-rays and the analyser, so we keep that angle fixed and change $\theta$ by tilting the sample. One value of $R_0$ then serves all angles in this model. This was tested with signals summed over thin depth cells: a reference ratio taken at normal emission recovered thicknesses from 1 to 60 angstrom at 0, 30 and 60 degrees.

The ratio $R_0$ differs from $s_o/s_s$ by the factor $L/L_b$. A thick reference does not report emission per unit depth; it reports that emission multiplied by the depth from which electrons escape.

## (e) What happens for very thin and very thick films?

*Expand the result for small and large $R/R_0$, and say what each limit measures.*

**Solution.** For $x=R/R_0\ll1$, $\ln(1+x)=x-x^2/2+\dots$, so

$$d\simeq L\cos\theta\,\frac{R}{R_0}\left(1-\frac{R}{2R_0}\right).$$

In the leading term insert $R_0=s_oL/(s_sL_b)$:

$$d\simeq \frac{s_sL_b}{s_o}\,R\cos\theta .$$

The film's attenuation length has dropped out. A very thin film barely attenuates anything, and its signal counts its atoms against the number sampled in the substrate.

For $x\gg1$, write $\ln(1+x)=\ln x+\ln(1+1/x)$. The last term tends to zero, leaving

$$d\simeq L\cos\theta\,\ln\frac{R}{R_0}.$$

The overlayer signal is then nearly saturated, and the thickness information comes from the decay of the substrate line. Between the limits, $R=R_0$ means $e^a=2$, or $d=L\cos\theta\ln2$.

## (f) Carry out a numerical case.

*Take $d=20$ angstrom, $\theta=30$ degrees and $E=1400$ eV for both lines. Let $W$ be 2.5 eV in the film and 3.0 eV in the substrate, with $s_o=0.6$ and $s_s=1.0$ in common arbitrary units. Find the signals and recover $d$.*

**Solution.** These are round model parameters, not those of a named material. The formula of (a) gives $L=29.214$ angstrom and $L_b=24.345$ angstrom. Their ratio is $3.0/2.5=1.2$, as it must be at equal energy.

With $\cos\theta=0.86603$,

$$\Lambda=29.214\times0.86603=25.300\ \text{angstrom},\qquad
a=\frac{20}{25.300}=0.79052,$$

and $e^{-a}=0.45361$. Integrating the wave equation through an absorbing slab with this path length gives the same transmitted fraction, 0.45361, without assuming exponential decay.

The references are $I_o^\infty=15.1798$ and $I_s^\infty=21.0831$, in arbitrary units. The covered sample gives

$$I_o=15.1798\,(1-0.45361)=8.2941,$$

$$I_s=21.0831\times0.45361=9.5635 .$$

Hence

$$R=\frac{8.2941}{9.5635}=0.86727,\qquad
R_0=\frac{15.1798}{21.0831}=0.72000 .$$

The second value agrees with $0.6\times1.2$. Finally $R/R_0=1.20455$, and

$$d=25.300\,\ln(2.20455)=25.300\times0.79052=20.00\ \text{angstrom},$$

or 37.79 bohr.

If $R_0$ is replaced by $s_o/s_s=0.6$, the result is 22.62 angstrom, which is 13% above the true thickness. The unequal sampling depths of the references cause the whole of this error, since nothing else was changed.

## (g) How do errors in the inputs affect the thickness?

*Find the effect of small errors in $R$, $R_0$ and $L$. Then treat a reference film of finite thickness $D$.*

**Solution.** Differentiate $d=\Lambda\ln(1+R/R_0)$ with respect to $\ln R$, using $d/d\ln R=R\,d/dR$:

$$\frac{\partial d}{\partial\ln R}
=\Lambda\,\frac{R/R_0}{1+R/R_0}
=\Lambda\,\frac{e^a-1}{e^a}
=\Lambda\left(1-e^{-a}\right).$$

Since $R$ and $R_0$ enter through their quotient, the derivative with respect to $\ln R_0$ has the same size and the opposite sign.

In the example the sensitivity is $25.300\times0.54639=13.82$ angstrom. A ratio $R$ that is 5% too high should therefore raise $d$ by about $0.05\times13.82=0.69$ angstrom. The full formula gives 20.68 angstrom, a rise of 0.68 angstrom; the small difference comes from the terms beyond first order.

For a fixed relative error in $R$, the error in $d$ cannot exceed $\Lambda\,\delta R/R$ to first order. This does not make thick films easy to measure, because once the film is thick the relative error in $R$ itself grows with thickness. If the bare substrate would give $N$ counts, the covered one gives $Ne^{-a}$. With Poisson statistics and no background, the relative error of the substrate line is $e^{a/2}/\sqrt N$, which grows exponentially with thickness.

The effect of $L$ depends on how $R_0$ was obtained. If $R_0$ was measured, it stays fixed when the assumed $L$ changes, and $d$ is proportional to $L$:

$$\delta d=d\,\frac{\delta L}{L}.$$

If instead $R_0$ is calculated from $s_oL/(s_sL_b)$, with $L_b$ held fixed, then $\delta R_0/R_0=\delta L/L$, and the two effects partly cancel:

$$\delta d=\left[d-\Lambda(1-e^{-a})\right]\frac{\delta L}{L}.$$

For a 1% error in $L$, the first case gives 0.20 angstrom and the second $0.01\times(20-13.82)=0.06$ angstrom.

A reference film of thickness $D$, on a support that does not emit the overlayer line, gives $I_o^\infty(1-e^{-D/\Lambda})$ instead of $I_o^\infty$. The reference ratio is then too low:

$$R_0'=R_0\left(1-e^{-D/\Lambda}\right),$$

and the inferred $d$ is too high. For $D=100$ angstrom, $R_0'=0.70617$ and the inferred thickness is 20.27 angstrom, 1.3% above the true value. "Infinitely thick" thus means that $e^{-D/\Lambda}$ is small compared with the accuracy wanted.

## (h) How good is the assumption of equal attenuation lengths?

*Let the overlayer and substrate lines have lengths $L_o$ and $L_s$ in the film. Bound the error of the formula in (d), and apply the bound to overlayer lines at 1396 and 600 eV.*

**Solution.** Define $a_o=d/(L_o\cos\theta)$ and $a_s=d/(L_s\cos\theta)$. Repeating (b) and (c) with these lengths gives

$$\frac{R}{R_0}=e^{a_s}\left(1-e^{-a_o}\right),\qquad
R_0=\frac{s_oL_o}{s_sL_b}.$$

Let $f=\ln(1+R/R_0)$, the logarithm used in the formula. Suppose first that $L_o<L_s$, so $a_o>a_s$. Then

$$e^f=e^{a_s}+\left(1-e^{a_s-a_o}\right)>e^{a_s},$$

because the bracket is positive. Also, using $e^{a_o}-1=e^{a_o}(1-e^{-a_o})$,

$$e^{a_o}-e^f=\left(e^{a_o}-e^{a_s}\right)\left(1-e^{-a_o}\right)>0 .$$

Together these give $a_s<f<a_o$. For $L_o>L_s$ both inequalities reverse, so $f$ still lies between the two values.

If $L_s$ is used in the formula, the apparent thickness is $L_s\cos\theta\,f$. It lies between $d$ and $d\,L_s/L_o$. The relative error is therefore smaller in size than $|L_s/L_o-1|$.

For a thin film, $e^f\simeq1+a_o$ and $f\to a_o$, so $L_o$ is the appropriate length. For a thick film,

$$f=a_s+\ln\left(1-e^{-a_o}+e^{-a_s}\right),$$

where the last term tends to zero, so $L_s$ is appropriate. This matches (e): a thin film is measured by its own emission, a thick one by the loss of substrate signal.

Keep the substrate line at 1400 eV and $W$ at 2.5 eV. Fixed $W$ is a choice of this model and gives $L\propto\sqrt E$. Inelastic mean free paths of real solids rise faster: the empirical TPP-2M formula gives about $E^{0.76}$ for SiO$_2$ between 600 and 1400 eV. The errors below are therefore smaller than real ones. With the TPP-2M ratio $L_s/L_o$ and the same $L_s$ they become $+0.10\%$ and $-0.12\%$ at 1396 eV, and $+26\%$ and $-34\%$ at 600 eV.

- At 1396 eV, $L_s/L_o=1.0014$. The formula gives 20.01 angstrom with $L_s$ and 19.98 angstrom with $L_o$. In this model and at this thickness the assumption costs less than 0.1%; for any thickness the error with $L_s$ stays below the bound of 0.14%.
- At 600 eV, $L_o=19.125$ angstrom and $L_s/L_o=1.528$. The formula gives 23.64 angstrom with $L_s$ and 15.48 angstrom with $L_o$, errors of $+18\%$ and $-23\%$ relative to the true thickness.

In the second case one should solve the unequal-length equation for $d$ numerically. Its right-hand side is a product of two increasing functions of $d$, so the root is unique.

## (i) What does the formula report if the film is not uniform?

*Let the thickness vary laterally within the analysed area. Keep equal attenuation lengths and neglect shadowing and local tilt of the surface.*

**Solution.** Let angle brackets denote an average over the area. The signals add before the ratio is formed:

$$I_o=I_o^\infty\left(1-\langle e^{-d/\Lambda}\rangle\right),\qquad
I_s=I_s^\infty\langle e^{-d/\Lambda}\rangle .$$

Therefore $1+R/R_0=1/\langle e^{-d/\Lambda}\rangle$, and the formula returns

$$d_{\rm app}=-\Lambda\ln\langle e^{-d/\Lambda}\rangle .$$

To compare this with the mean $\bar d$, use $e^{-y}\ge1-y$ with $y=(d-\bar d)/\Lambda$. Averaging gives $\langle e^{-y}\rangle\ge1$, since $\langle y\rangle=0$. Hence $\langle e^{-d/\Lambda}\rangle\ge e^{-\bar d/\Lambda}$ and $d_{\rm app}\le\bar d$: thin places let through more substrate signal than thick places remove.

For variations small compared with $\Lambda$, $\langle e^{-y}\rangle\simeq1+\langle y^2\rangle/2$, and

$$d_{\rm app}\simeq\bar d-\frac{\langle(d-\bar d)^2\rangle}{2L\cos\theta}.$$

The apparent thickness now falls as $\theta$ increases, whereas a uniform film gives the same value at each angle. Such a drift shows that an assumption has failed or that an input is wrong, but does not by itself identify which. By (g), a reference ratio $R_0$ that is slightly too low raises the apparent thickness of a uniform film by an amount proportional to $\Lambda(1-e^{-a})$, which also falls as $\theta$ increases. Elastic deflection, for example, also breaks the straight-path relation between depth and angle used in (b), and it produces a drift in the same direction. For a uniform 20 angstrom film in a homogeneous medium with isotropic elastic scattering and a transport mean free path of $6L$, the apparent thickness stays within about 2% of its normal-emission value up to 60 degrees, and falls by about 5% at 70 degrees and about 22% at 80 degrees. For real films the formula should not be trusted at angles much beyond 60 degrees.

The numerical output below lists the values for the uniform-film cases.

## Computed values

```
true film thickness d = 20.0 angstrom
emission angle from normal = 30.0 degrees
cos(theta) = 0.86603 (no unit)
kinetic energy of both lines = 1400.0 eV
absorbing potential W, film = 2.5 eV
absorbing potential W, substrate = 3.0 eV
emission strengths s_o, s_s = 0.6, 1.0 (arb. units)
attenuation length L in film = 29.214 angstrom
attenuation length L_b in substrate = 24.345 angstrom
path through film d/cos(theta) = 23.094 angstrom
L cos(theta) = 25.300 angstrom
a = d/(L cos(theta)) = 0.79052 (no unit)
exp(-a) = 0.45361 (no unit)
flux ratio from wave equation, 1400 eV = 0.45361
flux ratio from wave equation, 600 eV = 0.29893
overlayer signal I_o = 8.2941 (arb. units)
substrate signal I_s = 9.5635 (arb. units)
thick-film reference I_o^inf = 15.1798 (arb. units)
bare-substrate reference I_s^inf = 21.0831 (arb. units)
R = 0.86727 (no unit)
R0 = 0.72000 (no unit)
R/R0 = 1.20455 (no unit)
ln(1+R/R0) = 0.79052 (no unit)
recovered thickness = 20.0000 angstrom
recovered thickness = 37.7945 bohr
thickness if R0 is replaced by s_o/s_s = 22.624 angstrom
sensitivity dd/d(ln R) = 13.824 angstrom
thickness if R is 5% too high = 20.682 angstrom
finite reference film D = 100.0 angstrom
R0 from finite reference film = 0.70617 (no unit)
thickness with that R0 = 20.269 angstrom
overlayer line moved to 1396.0 eV:
  its attenuation length L_o = 29.172 angstrom
  ratio L_s/L_o = 1.00143 (no unit)
  R0 = 0.71897, R = 0.86685 (no unit)
  apparent thickness using L_s = 20.013 angstrom
  apparent thickness using L_o = 19.984 angstrom
overlayer line moved to 600.0 eV:
  its attenuation length L_o = 19.125 angstrom
  ratio L_s/L_o = 1.52753 (no unit)
  R0 = 0.47135, R = 0.72849 (no unit)
  apparent thickness using L_s = 23.639 angstrom
  apparent thickness using L_o = 15.475 angstrom
```
